# Slowing of a fast silicon atom in cold hydrogen

## Problem

A silicon atom with kinetic energy $E_0=2$ eV enters hydrogen gas. Each molecule it meets is at rest before the collision and is treated as a smooth hard sphere without internal motion. The masses are $m_1=28.085$ u for Si and $m_2=2.016$ u for H$_2$.

(a) Show that the scattering is isotropic in the centre-of-mass frame.

(b) Find the mean energy after $n$ collisions, and the first $n$ at which it lies below $E_t=0.1$ eV.

(c) Decide how far the answer survives in a real gas.

Energies are laboratory kinetic energies. "Mean" denotes the arithmetic mean over many such atoms, all taken after the same number of collisions, not at the same time.

## First estimate by scaling

The atom is much heavier than the molecule, so one collision barely changes its velocity $v$. The molecule leaves with a speed of order $v$, and therefore with momentum of order $m_2v$, which the atom has lost. A small momentum loss $\Delta p$ along the motion costs the energy $v\,\Delta p$, so

$$
\Delta E\sim m_2v^2=\frac{2m_2}{m_1}\,E ,\qquad E=\tfrac12 m_1v^2 .
$$

The loss is proportional to the energy itself, so the decay is roughly exponential in $n$, with rate $2m_2/m_1$ per collision:

$$
n\sim\frac{m_1}{2m_2}\ln\frac{E_0}{E_t}
=\frac{28.085}{2\times2.016}\times2.996\approx 20.9 .
$$

Scaling thus suggests about 21 collisions. It does not fix the numerical factor in $\Delta p\sim m_2v$, which needs the average over scattering angles.

## Exact solution

**Isotropy.** Let $d$ be the distance between centres at contact and $b$ the impact parameter. At contact the line of centres makes an angle $\psi$ with the relative velocity, where $\sin\psi=b/d$. The spheres are smooth, so the force acts along this line. The collision is elastic, so the component of the relative velocity along the line is reversed and the other component is kept. The relative velocity therefore turns through $\chi=\pi-2\psi$, and

$$
\cos\chi=-\cos2\psi=2\sin^2\psi-1=\frac{2b^2}{d^2}-1 .
$$

Impact points are spread evenly over a disc of radius $d$. The probability of an impact parameter below $b$ is the area ratio $b^2/d^2$, so $b^2/d^2$ is uniform on $[0,1]$ and $\cos\chi$ is uniform on $[-1,1]$. The azimuth is uniform by symmetry. Equal intervals of $\cos\chi$ cover equal solid angles, so the scattering is isotropic and $\langle\cos\chi\rangle=0$.

**Energy after one collision.** Write $M=m_1+m_2$. With the molecule at rest, the centre of mass moves with velocity $(m_1/M)\mathbf v$, and relative to it the atom has velocity

$$
\mathbf v-\frac{m_1}{M}\mathbf v=\frac{m_2}{M}\mathbf v .
$$

The collision turns this vector into a new direction $\hat{\mathbf n}$ at angle $\chi$ to $\mathbf v$ and keeps its length. Back in the laboratory,

$$
\mathbf v'=\frac{m_1}{M}\mathbf v+\frac{m_2}{M}v\,\hat{\mathbf n},
\qquad
\frac{E'}{E}=\frac{v'^2}{v^2}=\frac{m_1^2+m_2^2+2m_1m_2\cos\chi}{M^2}.
$$

Since $m_1^2+m_2^2=M^2-2m_1m_2$, this is

$$
\frac{E'}{E}=1-\frac{2m_1m_2}{M^2}(1-\cos\chi).
$$

The ratio is linear in $\cos\chi$ and hence uniformly distributed. It runs from 1 for a grazing contact to its least value at $\chi=\pi$,

$$
\alpha=1-\frac{4m_1m_2}{M^2}=\left(\frac{m_1-m_2}{M}\right)^2=0.750 .
$$

Setting $\langle\cos\chi\rangle=0$ gives the mean retained fraction

$$
r=\frac{m_1^2+m_2^2}{M^2}=\frac{788.77+4.06}{906.07}=0.87502 .
$$

The mean loss is 12.5 % per collision.

**Many collisions.** The distribution of $E'/E$ does not depend on $E$. For all atoms that arrive at collision $n$ with a given energy $E_{n-1}$, the mean energy afterwards is $rE_{n-1}$. Averaging this over the arriving energies gives $\langle E_n\rangle=r\langle E_{n-1}\rangle$, and repeated use from $\langle E_0\rangle=E_0$ gives

$$
\langle E_n\rangle=E_0r^n .
$$

**The crossing.** Since $0<r<1$, the mean falls at every step. The condition $E_0r^n<E_t$ becomes $n\ln r<\ln(E_t/E_0)$. Dividing by the negative number $\ln r$ reverses the inequality:

$$
n>\frac{\ln(E_0/E_t)}{-\ln r}=\frac{2.99573}{0.13351}=22.44 .
$$

The first whole number that satisfies this is **23**. Direct evaluation gives $\langle E_{22}\rangle=0.1060$ eV and $\langle E_{23}\rangle=0.0928$ eV. A simulation of 60 000 atoms, which follows their velocity vectors and makes no use of $r$, gives $0.1060\pm0.0002$ eV and $0.0928\pm0.0002$ eV. The answer does not hang on the precise starting energy: any $E_0$ from 1.89 to 2.15 eV also gives 23.

## Comparison of the two

With $\varepsilon=m_2/m_1=0.0718$, the retained fraction is $r=(1+\varepsilon^2)/(1+\varepsilon)^2$. Expanding the logarithms for small $\varepsilon$,

$$
-\ln r=2\ln(1+\varepsilon)-\ln(1+\varepsilon^2)
=2\varepsilon-2\varepsilon^2+O(\varepsilon^3).
$$

With $L=\ln(E_0/E_t)$, the crossing number is therefore

$$
\frac{L}{-\ln r}=\frac{L}{2\varepsilon}\,\bigl(1+\varepsilon+O(\varepsilon^2)\bigr)
=\frac{L}{2\varepsilon}+\frac L2+O(\varepsilon).
$$

The first term is the scaling estimate, 20.9, so its numerical factor was right to leading order. The second term adds 1.5 and gives 22.4. The estimate is low because the true mean loss, $2\varepsilon/(1+\varepsilon)^2\approx2\varepsilon-4\varepsilon^2$, is smaller than $2\varepsilon$. Treating the stepwise decay as a continuous exponential errs the other way: for a fractional loss $x$ the exact rate is $-\ln(1-x)\approx x+x^2/2$, which gives back $2\varepsilon^2$ and halves the correction.

For equal masses the estimate fails. There $r=1/2$, and the crossing number is $\ln20/\ln2=4.3$, so five collisions are needed, whereas the scaling formula gives 1.5. A loss of $2\varepsilon E=2E$ would exceed the energy available.

## What the mean does not say

A typical atom follows the mean logarithm of the energy more closely than the mean energy. With $f=E'/E$ uniform on $[\alpha,1]$, the mean logarithmic loss per collision is

$$
\xi=-\frac1{1-\alpha}\int_\alpha^1\ln f\,df
=-\frac{\bigl[f\ln f-f\bigr]_\alpha^1}{1-\alpha}
=1+\frac{\alpha\ln\alpha}{1-\alpha}=0.1369 .
$$

The geometric mean energy $E_0e^{-n\xi}$ crosses the threshold at $2.996/0.1369=21.9$, that is, at collision 22. The arithmetic mean crosses later because it gives more weight to the atoms that have kept much of their energy.

Single atoms scatter widely about these values. In the simulation they need 22.6 collisions on average, with a standard deviation of 2.9, and 35 % of them are still at or above 0.1 eV after 23. No atom can cross in fewer than 11 collisions, because even head-on collisions leave $2\alpha^{10}=0.113$ eV after ten.

## The real gas

**Setting.** Take 0.1 Torr and 300 K, rough values for a low-pressure plasma deposition chamber, and a rough contact distance of 0.3 nm. The number density is $N=p/kT=3.22\times10^{21}$ m$^{-3}$, and the free path among resting molecules is $1/(N\pi d^2)=1.1$ mm. Twenty-three such paths make 25 mm. For gas at 300 K this is an upper estimate, because moving molecules strike the atom more often. At 0.1 eV they are on average about twice as fast as the atom, and its free path is less than half as long. Among resting molecules the track is nearly straight. The tip of $\mathbf v'$ lies on a sphere of radius $m_2v/M$ centred at $m_1\mathbf v/M$, so the largest deflection $\theta$ obeys $\sin\theta=m_2/m_1$, which gives $4.1^\circ$. After 23 collisions with resting molecules the mean cosine to the first direction is still 0.96; thermal motion of the molecules turns the slowed atom considerably more. An energy of 2 eV is far above thermal energies; it is of the size found for atoms sputtered from a surface. Gas near a heated wafer is hotter than 300 K.

**Thermal motion.** The molecules in a real chamber are not at rest. The mean speed of H$_2$ at 300 K is 1775 m/s, while the silicon atom slows from 3707 m/s at 2 eV to 829 m/s at 0.1 eV. For a molecule of velocity $\mathbf u$, let $\mathbf g=\mathbf v-\mathbf u$ and let $\mathbf V=\mathbf v-(m_2/M)\mathbf g$ be the centre-of-mass velocity. Isotropic scattering removes the cross term between $\mathbf V$ and the new relative velocity, so the mean energy change is

$$
\overline{\Delta E}=-\frac{m_1m_2}{M}\,\mathbf V\cdot\mathbf g
=-\frac{m_1m_2}{M}\,\mathbf v\cdot\mathbf g+\frac{m_1m_2^2}{M^2}\,g^2 .
$$

The second term heats the atom, and thermal motion enlarges it. The first term slows the atom, and it grows too. Collisions occur in proportion to $g$, and at a given molecular speed both $g$ and $\mathbf v\cdot\mathbf g$ are larger for molecules that approach head-on. The weighted mean of $\mathbf v\cdot\mathbf g$ therefore exceeds its value $v^2$ for resting molecules.

At 300 K their net effect on the mean after 23 collisions happens to be small; at other temperatures it need not be. The simulated mean after 23 collisions is $0.0907\pm0.0003$ eV, slightly below the cold-gas value. After 22 it is 0.1003 eV, too close to the threshold for the simulation to decide between 22 and 23. At 500 K the crossing moves to 25.

The long-run mean follows from equilibrium. There $\mathbf V$ and $\mathbf g$ are independent, with $\langle V^2\rangle=3kT/M$. Weighting by the collision rate, and writing $\mu=m_1m_2/M$, gives

$$
\frac{\langle g^3\rangle}{\langle g\rangle}
=\frac{\int_0^\infty g^5e^{-\mu g^2/2kT}dg}{\int_0^\infty g^3e^{-\mu g^2/2kT}dg}
=\frac{4kT}{\mu}.
$$

The mean energy of the atom per collision is then

$$
\frac{m_1}2\left(\frac{3kT}{M}+\frac{m_2^2}{M^2}\frac{4kT}{\mu}\right)
=kT\left(\frac{3m_1}{2M}+\frac{2m_2}{M}\right)
=kT\left(\frac32+\frac{m_2}{2M}\right).
$$

This equals 0.1 eV at 757 K. In hotter gas the mean settles above the threshold, and the question loses its answer. At 1000 K the long-run value is 0.132 eV, and the simulated mean does not fall below 0.1 eV within 80 collisions.

**Internal motion.** The first collision has $E_0m_2/M=0.134$ eV available in the centre-of-mass frame. This is less than the vibrational quantum of H$_2$, roughly 0.5 eV, so vibration stays unexcited in the cold gas. The rotational step from $J=0$ to 2 costs about 0.045 eV, if the molecule is taken as a rigid rotor with a bond of 0.074 nm, and is open while the atom has more than 0.68 eV. The atom bears only the share $m_2/M$ of this cost, about 0.003 eV per excitation. If all molecules start in $J=0$ and every open collision in cold gas excites the step, the mean still crosses at 23. At 300 K most molecules are in $J=1$ instead. Their next step, to $J=3$, costs more, and molecules in $J=2$ or higher can also return energy to the atom; neither effect is included here.

**Angular law.** Real forces are softer than hard spheres and can favour small angles. They also have no sharp edge, so in a classical description the number of collisions depends on how weak a deflection is still counted. The count of 23 therefore belongs to the hard-sphere model and is not a measurable property of the real gas. For an illustrative forward bias with $\langle\cos\chi\rangle=0.2$ in cold gas, the mean loss shrinks by the factor $0.8$, so $r=1-0.8\times0.12498=0.9000$ and the crossing moves to 29. A bias of this size thus changes the count more than the excitation from $J=0$ in cold gas treated above, which leaves it at 23. Chemical reaction between silicon and hydrogen, which would remove atoms from the average, is left out.

The full set of values is in the numerical output below.

## Table of computed values

```
Si mass m1 = 28.085 u
H2 mass m2 = 2.016 u
start energy = 2.0 eV, threshold = 0.1 eV
mean retained fraction r = 0.87502
mean lost fraction 1-r = 0.12498
least retained fraction alpha = 0.75004
ln(E0/Et) = 2.99573, -ln r = 0.13351
real-valued crossing number = 22.439
first whole number below threshold = 23
mean energy after 1 collisions: law 1.7500 eV, simulated 1.7503 +- 0.0006 eV
mean energy after 5 collisions: law 1.0259 eV, simulated 1.0257 +- 0.0008 eV
mean energy after 10 collisions: law 0.5263 eV, simulated 0.5262 +- 0.0006 eV
mean energy after 22 collisions: law 0.1060 eV, simulated 0.1060 +- 0.0002 eV
mean energy after 23 collisions: law 0.0928 eV, simulated 0.0928 +- 0.0002 eV
start energies that also give 23: 1.886 to 2.156 eV
mean logarithmic loss xi = 0.13693
geometric mean crosses at 21.878, first whole number 22
fewest collisions possible for one atom = 11
single atoms, simulated: mean number needed 22.56, standard deviation 2.87
share of atoms at or above 0.1 eV after 23 = 35.2 %
largest lab deflection in one collision = 4.12 degrees
mean cosine to first direction after 23 = 0.961
gas: 0.1 Torr, 300 K, contact distance 0.3 nm
H2 number density = 3.219e+21 m^-3
cold-gas free path = 1.10 mm, 23 free paths = 25.3 mm
Si speed at 2 eV = 3707 m/s, at 0.1 eV = 829 m/s
H2 mean thermal speed at 300 K = 1775 m/s
H2 at 300 K: long-run mean energy 0.0396 eV, simulated 0.0393 +- 0.0001 eV
  mean after 23 collisions = 0.0907 +- 0.0003 eV
  first below at 23: 0.1003 then 0.0907 +- 0.0003 eV
H2 at 500 K: long-run mean energy 0.0661 eV, simulated 0.0659 +- 0.0002 eV
  mean after 23 collisions = 0.1119 +- 0.0004 eV
  first below at 25: 0.1047 then 0.0985 +- 0.0003 eV
H2 at 1000 K: long-run mean energy 0.1321 eV, simulated 0.1318 +- 0.0004 eV
  mean after 23 collisions = 0.1713 +- 0.0006 eV
  not below 0.1 eV within 80 collisions
gas temperature with long-run mean 0.1 eV = 757 K
first collision energy in centre-of-mass frame = 0.1339 eV
rough H2 vibrational quantum (input) = 0.5 eV
H2 rotational step 0 to 2 (bond 0.074 nm) = 0.0454 eV
Si energy needed to open that step = 0.678 eV
with every open step excited: first below at 23: 0.1032 then 0.0903 +- 0.0001 eV
forward bias, mean cosine 0.20: r = 0.90002, first below at 29
```
